# Why screening lowers the static polarizability, with numbers for helium: verification in Python

```python
"""Screening and the static polarizability (Hartree atomic units).

Result under test, for one doubly occupied orbital i and one empty orbital a:
    alpha = alpha_s / (1 + 4 K / omega_s),   alpha_s = 4 d^2 / omega_s
omega_s : Kohn-Sham orbital gap        d : dipole matrix element <i|z|a>
K       : matrix element of the Hartree-exchange-correlation kernel
alpha_s : uncoupled polarizability     alpha : coupled polarizability
Many transitions: alpha = 4 d^T (W + 4 K)^(-1) d, W = matrix of gaps.
The model is tested by nonlinear self-consistency and time propagation,
helium by diagonalization in a finite electric field.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from pyscf import gto, scf, dft


# ---------- two-level model, solved without linearization ----------
def model_iterations(gap, dipole, kernel, field=1e-5, cycles=80):
    """Polarizability after each self-consistency cycle."""
    transition_density = 0.0
    history = []
    for _ in range(cycles):
        off = field * dipole + kernel * transition_density
        _, vec = np.linalg.eigh(np.array([[0.0, off], [off, gap]]))
        transition_density = 4 * vec[0, 0] * vec[1, 0]
        history.append(-dipole * transition_density / field)
    return history


def model_kick(gap, dipole, kernel, kick=1e-3):
    """Frequency and strength of the oscillation after a weak kick."""
    def rhs(_, c):
        off = kernel * 4 * (np.conj(c[0]) * c[1]).real
        return -1j * np.array([off * c[1], off * c[0] + gap * c[1]])

    start = np.array([np.cos(kick * dipole), -1j * np.sin(kick * dipole)])
    t = np.linspace(0, 60, 6001)
    sol = solve_ivp(rhs, (0, 60), start, t_eval=t, method="DOP853",
                    rtol=1e-10, atol=1e-13)
    z = 4 * dipole * (np.conj(sol.y[0]) * sol.y[1]).real
    k = np.where(z[1:-1] * z[2:] < 0)[0] + 1
    zeros = t[k] - z[k] * (t[k + 1] - t[k]) / (z[k + 1] - z[k])
    frequency = np.pi * (len(zeros) - 1) / (zeros[-1] - zeros[0])
    return frequency, np.max(np.abs(z)) * frequency / kick


gap, dip, ker = 0.5, 1.0, 0.05
alpha_s_model = 4 * dip**2 / gap
history = model_iterations(gap, dip, ker)
history_neg = model_iterations(gap, dip, -ker)
for kernel, result in ((ker, history[-1]), (-ker, history_neg[-1])):
    assert abs(result - alpha_s_model / (1 + 4 * kernel / gap)) < 1e-5
ratio = 4 * ker / gap
for n in range(4):
    series = alpha_s_model * sum((-ratio)**m for m in range(n + 1))
    assert abs(history[n] - series) < 1e-5
freq, strength = model_kick(gap, dip, ker)
freq_free, strength_free = model_kick(gap, dip, 0.0)
assert abs(freq - np.sqrt(gap * (gap + 4 * ker))) < 1e-4
assert abs(freq_free - gap) < 1e-4
assert abs(strength - 4 * gap * dip**2) < 1e-3
assert abs(strength - strength_free) < 1e-3
assert abs(strength / freq**2 - history[-1]) < 5e-3


# ---------- helium ----------
FIELD = 5e-4


def run_scf(mol, xc, z, field=0.0, dm0=None):
    """Self-consistent field; xc=None means Hartree-Fock."""
    mf = dft.RKS(mol) if xc else scf.RHF(mol)
    if xc:
        mf.xc = xc
        mf.grids.level = 5
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
    core = mf.get_hcore() + field * z
    mf.get_hcore = lambda *args: core
    mf.kernel(dm0)
    assert mf.converged
    return mf


def response(matrix, d):
    return 4 * d @ np.linalg.solve(matrix, d)


def effective_transition(gaps, coupling, d):
    """One transition along the uncoupled response direction.
    Returns its gap, dipole, mean coupling, polarizability, direction."""
    q = np.linalg.solve(gaps, d)
    q = q / np.linalg.norm(q)
    w, dq, c = q @ gaps @ q, d @ q, q @ coupling @ q
    return w, dq, c, (4 * dq**2 / w) / (1 + c / w), q


def helium(xc, n_s, n_p):
    shells = [[0, [float(e), 1.0]] for e in np.geomspace(0.08, 2000, n_s)]
    shells += [[1, [float(e), 1.0]] for e in np.geomspace(0.03, 60, n_p)]
    mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
    z = mol.intor("int1e_r")[2]
    s = mol.intor("int1e_ovlp")
    mf = run_scf(mol, xc, z)
    dm = np.array(mf.make_rdm1())
    occ, e_occ = mf.mo_coeff[:, 0], mf.mo_energy[0]
    direct, exchange = scf.hf.get_jk(mol, dm / 2)
    fock = np.array(mf.get_fock(dm=dm))
    # exact exchange for two electrons: Hartree plus exchange = v_H / 2
    h_s = fock if xc else mf.get_hcore() + direct
    assert np.max(np.abs(h_s @ occ - e_occ * s @ occ)) < 1e-6

    pz = [k for k, lab in enumerate(mol.ao_labels()) if "pz" in lab]
    block = np.ix_(pz, pz)
    eps, u = eigh(h_s[block], s[block])
    gaps = np.diag(eps - e_occ)
    d = u.T @ z[pz] @ occ
    k_h = u.T @ exchange[block] @ u
    if xc:
        ao = dft.numint.eval_ao(mol, mf.grids.coords)
        phi, virt = ao @ occ, ao[:, pz] @ u
        f_xc = dft.libxc.eval_xc(xc, 2 * phi**2, spin=0, deriv=2)[2][0]
        weight = mf.grids.weights * np.ravel(f_xc) * phi**2
        k_xc = virt.T @ (weight[:, None] * virt)
    else:
        k_xc = -k_h / 2
    k = k_h + k_xc
    out = {"energy": mf.e_tot, "alpha_s": response(gaps, d),
           "alpha_h": response(gaps + 4 * k_h, d),
           "alpha": response(gaps + 4 * k, d)}
    w, dq, c, one, q = effective_transition(gaps, 4 * k, d)
    out.update(w=w, d=dq, k=c / 4, one=one,
               k_h=q @ k_h @ q, k_xc=q @ k_xc @ q)
    out["first_gap"] = gaps[0, 0]
    out["first_share"] = 4 * d[0]**2 / gaps[0, 0] / out["alpha_s"]

    # independent roads: field with frozen and with relaxed potential
    _, vecs = eigh(h_s + FIELD * z, s)
    out["frozen"] = -2 * vecs[:, 0] @ z @ vecs[:, 0] / FIELD
    relaxed = run_scf(mol, xc, z, FIELD, dm)
    out["relaxed"] = -np.sum(np.array(relaxed.make_rdm1()) * z) / FIELD
    assert abs(out["frozen"] - out["alpha_s"]) < 5e-4
    assert abs(out["relaxed"] - out["alpha"]) < 5e-4

    # sign of the screening and the variational bound
    assert np.linalg.eigvalsh(k_h)[0] > 0
    assert np.linalg.eigvalsh(gaps + 4 * k)[0] > 0
    y = np.linalg.solve(gaps + 4 * k, d)
    assert y @ k @ y > 0 and out["alpha"] < out["alpha_s"]
    assert abs(4 * dq**2 / w - out["alpha_s"]) < 1e-8
    assert one <= out["alpha"] + 1e-9
    assert out["alpha"] - one < 0.05 * out["alpha"]

    if not xc:  # gaps taken from Hartree-Fock virtual orbitals instead
        hf_gaps = u.T @ fock[block] @ u - e_occ * np.eye(len(pz))
        hf_coupling = 3 * k_h - u.T @ direct[block] @ u
        out["hf_uncoupled"] = response(hf_gaps, d)
        hf = effective_transition(hf_gaps, hf_coupling, d)
        out["hf_gap"], out["hf_coupling"] = hf[0], hf[2]
        hf_coupled = response(hf_gaps + hf_coupling, d)
        assert abs(hf_coupled - out["relaxed"]) < 5e-4
        assert hf[2] < 0 and out["hf_uncoupled"] < out["relaxed"]
    return out


exx = helium(None, 14, 12)
exx_small = helium(None, 11, 9)
lda = helium("lda,vwn", 14, 12)
for key in ("alpha_s", "alpha"):
    assert abs(exx[key] - exx_small[key]) < 5e-3

# ---------- printed numbers ----------
print("MODEL (atomic units)")
print(f"gap omega_s = {gap:.3f} hartree")
print(f"dipole element d = {dip:.3f} bohr")
print(f"kernel element K = {ker:.3f} hartree")
print(f"ratio 4K/omega_s = {ratio:.3f}")
print(f"uncoupled alpha_s = {alpha_s_model:.4f} bohr^3")
for n in range(4):
    print(f"alpha after cycle {n + 1} = {history[n]:.4f} bohr^3")
print(f"self-consistent alpha = {history[-1]:.4f} bohr^3")
print(f"alpha for K = {-ker:.3f} hartree: {history_neg[-1]:.4f} bohr^3")
print(f"frequency after kick, K = 0: {freq_free:.4f} hartree")
print(f"frequency after kick, K > 0: {freq:.4f} hartree")
print(f"strength S, K = 0: {strength_free:.4f} (atomic units)")
print(f"strength S, K > 0: {strength:.4f} (atomic units)")

bohr3 = (physical_constants["Bohr radius"][0] * 1e10)**3
for name, r in (("EXX", exx), ("LDA", lda)):
    print(f"HELIUM, {name}")
    print(f"total energy = {r['energy']:.5f} hartree")
    print(f"uncoupled alpha_s = {r['alpha_s']:.4f} bohr^3")
    print(f"frozen-potential field value = {r['frozen']:.4f} bohr^3")
    print(f"Hartree-only alpha = {r['alpha_h']:.4f} bohr^3")
    print(f"coupled alpha = {r['alpha']:.4f} bohr^3")
    print(f"self-consistent field value = {r['relaxed']:.4f} bohr^3")
    print(f"lowering = {100 * (1 - r['alpha'] / r['alpha_s']):.2f} percent")
    print(f"effective gap = {r['w']:.4f} hartree")
    print(f"effective dipole element = {abs(r['d']):.4f} bohr")
    print(f"effective K, Hartree part = {r['k_h']:.4f} hartree")
    print(f"effective K, xc part = {r['k_xc']:.4f} hartree")
    print(f"effective K, total = {r['k']:.4f} hartree")
    print(f"effective 4K/omega = {4 * r['k'] / r['w']:.4f}")
    print(f"one-transition alpha = {r['one']:.4f} bohr^3")
print("HELIUM, further EXX and Hartree-Fock numbers")
print(f"EXX alpha_s = {exx['alpha_s'] * bohr3:.4f} angstrom^3")
print(f"EXX alpha = {exx['alpha'] * bohr3:.4f} angstrom^3")
print(f"EXX 1s-2p gap = {exx['first_gap']:.4f} hartree")
print(f"1s-2p share of alpha_s = {100 * exx['first_share']:.1f} percent")
print(f"uncoupled Hartree-Fock = {exx['hf_uncoupled']:.4f} bohr^3")
print(f"effective Hartree-Fock gap = {exx['hf_gap']:.4f} hartree")
print(f"net Hartree-Fock coupling = {exx['hf_coupling']:.4f} hartree")
change_s = abs(exx["alpha_s"] - exx_small["alpha_s"])
change = abs(exx["alpha"] - exx_small["alpha"])
print(f"basis change of EXX alpha_s = {change_s:.1e} bohr^3")
print(f"basis change of EXX alpha = {change:.1e} bohr^3")
print("success")
```

Printed output:

```
MODEL (atomic units)
gap omega_s = 0.500 hartree
dipole element d = 1.000 bohr
kernel element K = 0.050 hartree
ratio 4K/omega_s = 0.400
uncoupled alpha_s = 8.0000 bohr^3
alpha after cycle 1 = 8.0000 bohr^3
alpha after cycle 2 = 4.8000 bohr^3
alpha after cycle 3 = 6.0800 bohr^3
alpha after cycle 4 = 5.5680 bohr^3
self-consistent alpha = 5.7143 bohr^3
alpha for K = -0.050 hartree: 13.3333 bohr^3
frequency after kick, K = 0: 0.5000 hartree
frequency after kick, K > 0: 0.5916 hartree
strength S, K = 0: 2.0000 (atomic units)
strength S, K > 0: 2.0000 (atomic units)
HELIUM, EXX
total energy = -2.86167 hartree
uncoupled alpha_s = 1.4871 bohr^3
frozen-potential field value = 1.4871 bohr^3
Hartree-only alpha = 1.1988 bohr^3
coupled alpha = 1.3222 bohr^3
self-consistent field value = 1.3222 bohr^3
lowering = 11.08 percent
effective gap = 0.9689 hartree
effective dipole element = 0.6002 bohr
effective K, Hartree part = 0.0628 hartree
effective K, xc part = -0.0314 hartree
effective K, total = 0.0314 hartree
effective 4K/omega = 0.1297
one-transition alpha = 1.3164 bohr^3
HELIUM, LDA
total energy = -2.83483 hartree
uncoupled alpha_s = 1.8073 bohr^3
frozen-potential field value = 1.8073 bohr^3
Hartree-only alpha = 1.4623 bohr^3
coupled alpha = 1.6574 bohr^3
self-consistent field value = 1.6574 bohr^3
lowering = 8.29 percent
effective gap = 0.8482 hartree
effective dipole element = 0.6191 bohr
effective K, Hartree part = 0.0542 hartree
effective K, xc part = -0.0328 hartree
effective K, total = 0.0214 hartree
effective 4K/omega = 0.1011
one-transition alpha = 1.6413 bohr^3
HELIUM, further EXX and Hartree-Fock numbers
EXX alpha_s = 0.2204 angstrom^3
EXX alpha = 0.1959 angstrom^3
EXX 1s-2p gap = 0.7908 hartree
1s-2p share of alpha_s = 36.4 percent
uncoupled Hartree-Fock = 0.9972 bohr^3
effective Hartree-Fock gap = 1.4409 hartree
net Hartree-Fock coupling = -0.3496 hartree
basis change of EXX alpha_s = 3.3e-05 bohr^3
basis change of EXX alpha = 3.7e-07 bohr^3
success
```
